# Carbon dioxide in ultrapure rinse water and the charge on silica

## Question

A silica-covered wafer is rinsed in ultrapure water at 25 °C. The water is at first free of carbon dioxide and then comes to equilibrium with air containing 420 ppm of it. By how much do the pH, the ionic strength and the Debye length change? How much does the charge on the silica change as a result, and how does that change scale with the carbon dioxide pressure and the acidity of the surface?

## Answer

The pH falls from 7.0 to 5.6, the ionic strength rises 25-fold and the Debye length shrinks from about 960 to 190 nm. For a model surface with silanol pK 7.5 and 8 sites per nm², the negative surface charge falls by only about 2 % (0.4 to 9 % for pK 6.5 to 8.5), because protons both neutralise the surface sites and screen them. What changes strongly is the surface potential, from about −171 to −89 mV. Between about 100 ppm and 1 % of carbon dioxide the loss of charge grows roughly as the square root of its pressure, and more slowly above that. It is larger for a less acidic surface. A small amount of salt removes this insensitivity.

### The water

Let $h$ be the proton concentration in the bulk, in mol/L. Activities are set equal to concentrations. Henry's law fixes the dissolved gas at $[\mathrm{CO_2}]=K_Hp$, where $p$ is its partial pressure in air. The equilibria are

$$K_1=\frac{h[\mathrm{HCO_3^-}]}{[\mathrm{CO_2}]},\qquad K_2=\frac{h[\mathrm{CO_3^{2-}}]}{[\mathrm{HCO_3^-}]},\qquad K_w=h[\mathrm{OH^-}].$$

Electroneutrality requires

$$h=[\mathrm{OH^-}]+[\mathrm{HCO_3^-}]+2[\mathrm{CO_3^{2-}}].$$

The carbonate concentration comes out at $4.7\times10^{-11}$ mol/L, negligible beside $h$. Dropping it, inserting the equilibria and multiplying by $h$ gives

$$h^2=K_w+K_1K_Hp .$$

With the rough typical values $K_H=0.034$ mol/(L atm) and $\mathrm pK_1=6.35$, the dissolved gas amounts to $0.034\times4.20\times10^{-4}=1.43\times10^{-5}$ mol/L. Then

$$h=\sqrt{1.0\times10^{-14}+(4.47\times10^{-7})(1.43\times10^{-5})}\approx2.53\times10^{-6}\ \text{mol/L},$$

which is pH 5.60. The $K_w$ term is now negligible, so $h\propto p^{1/2}$. Indoor air with 1000 ppm would give pH 5.41.

The ionic strength is $I=\tfrac12\sum_i z_i^2c_i$. All important ions are monovalent, and the anions together have concentration $h$, so $I=\tfrac12(h+h)=h$. It rises from $1.0\times10^{-7}$ to $2.53\times10^{-6}$ mol/L. The resistivity falls from 18.2 to 1.0 MΩ cm, for rough ionic conductivities of 350, 199 and 45 S cm²/mol for $\mathrm{H^+}$, $\mathrm{OH^-}$ and $\mathrm{HCO_3^-}$.

### The diffuse layer

Let $x$ be the distance from a flat wall, $\psi$ the potential relative to the distant water, and $y=e\psi/kT$. In the mean-field (Poisson–Boltzmann) description, cations have the number density $ne^{-y}$ and anions $ne^{y}$, where $n=1000N_Ah$ in m⁻³. The charge density is $-2en\sinh y$, and Poisson's equation becomes

$$y''=\frac{\sinh y}{\lambda^2},\qquad \lambda=\sqrt{\frac{\varepsilon kT}{2e^2n}} .$$

For $|y|\ll1$ this reduces to $y''=y/\lambda^2$, whose bounded solution decays as $e^{-x/\lambda}$. Thus $\lambda$ is the Debye length, and $\lambda\propto h^{-1/2}$. With relative permittivity 78.4 it is 961 nm in the $\mathrm{CO_2}$-free water and 191 nm after equilibration, a ratio of $\sqrt{25.3}=5.03$.

Multiply the equation by $y'$ and integrate from far away, where $y=y'=0$:

$$\tfrac12 y'^2=\frac{\cosh y-1}{\lambda^2}=\frac{2\sinh^2(y/2)}{\lambda^2}.$$

The wall is negative, so $y$ rises from $y_0<0$ towards zero and $y'$ is positive:

$$y'=-\frac{2}{\lambda}\sinh\frac y2 .$$

Write the surface charge density as $-\sigma$, with $\sigma>0$. Gauss's law relates it to the field in the water if no field enters from the oxide. This holds for an isolated wafer with two like faces whose interior, silicon and oxide together, has no net charge. Then $-\sigma=-\varepsilon\psi'(0)$, or $\sigma=\varepsilon(kT/e)y'(0)$. Squaring, and using the definition of $\lambda$,

$$\sigma^2=\frac{4\varepsilon^2k^2T^2}{e^2\lambda^2}\sinh^2\frac{y_0}{2}=8\varepsilon kTn\sinh^2\frac{y_0}{2}
=2\varepsilon kTn\,e^{|y_0|}\left(1-e^{-|y_0|}\right)^2 .$$

The proton concentration at the surface is $h_s=he^{-y_0}=he^{|y_0|}$. Therefore

$$\sigma^2=Bh_s\left(1-\frac h{h_s}\right)^2,\qquad B=2000\,\varepsilon RT, \tag{1}$$

where the factor 1000 converts mol/L to mol/m³. Numerically $B=3.44\times10^{-3}$ (C/m²)² per mol/L.

### The surface sites

Silica charges by $\mathrm{SiOH\rightleftharpoons SiO^-+H^+}$. The equilibrium responds to the protons at the surface, so $K=h_s[\mathrm{SiO^-}]/[\mathrm{SiOH}]$. The dissociated fraction is $K/(K+h_s)$, and for $G$ sites per area

$$\sigma=eG\frac{K}{K+h_s}. \tag{2}$$

If $h$ and $K$ are both much smaller than $h_s$, equations (1) and (2) reduce to $\sigma^2=Bh_s$ and $\sigma=eGK/h_s$. Multiplying them removes $h_s$:

$$\sigma_*^3=B\,eGK. \tag{3}$$

The bulk pH has disappeared. In this limit the layer next to the wall contains essentially the protons that balance the surface charge, and their concentration is fixed by that charge. If the distant water has fewer protons, the potential becomes more negative until the same $h_s$ is restored.

Take $\mathrm pK=7.5$ and 8 sites per nm², again rough typical values. Then $eG=1.282$ C/m² and $K=3.16\times10^{-8}$ mol/L, so

$$\sigma_*=\left[(3.44\times10^{-3})(1.282)(3.16\times10^{-8})\right]^{1/3}=5.19\times10^{-4}\ \text{C/m}^2=0.0519\ \mu\text{C/cm}^2 .$$

The corresponding surface concentration is $h_*=\sigma_*^2/B=7.8\times10^{-5}$ mol/L. It is far above both $K$ and either value of $h$, as assumed. About 0.04 % of the sites are dissociated.

### The small loss of charge

The effect of carbon dioxide lies in the terms dropped from (3). Set $\sigma=\sigma_*(1+\delta)$ and $h_s=h_*(1+\eta)$, and keep first-order terms in $\delta$, $\eta$, $h/h_*$ and $K/h_*$. Since $\sigma_*=\sqrt{Bh_*}$, the square root of (1) gives

$$\delta=\frac{\eta}{2}-\frac h{h_*}.$$

Since also $eGK/h_*=\sigma_*$, equation (2) gives

$$\delta=-\eta-\frac K{h_*}.$$

The second relation yields $\eta=-\delta-K/h_*$. Inserting this in the first,

$$\delta=-\frac\delta2-\frac K{2h_*}-\frac h{h_*}
\quad\Longrightarrow\quad
\delta=-\frac{2h+K}{3h_*}.$$

The $K$ term is the same in both waters and cancels from their difference. The fractional loss is, to first order,

$$\frac{\sigma_{\rm pure}-\sigma_{\rm air}}{\sigma_{\rm pure}}\simeq\frac23\,\frac{h_{\rm air}-h_{\rm pure}}{h_*}
=\frac23\,\frac{(2.53-0.10)\times10^{-6}}{7.82\times10^{-5}}=2.07\ \%. \tag{4}$$

The Poisson–Boltzmann equation was also integrated numerically, with carbonate included, from far out in the water to the point where the field matches the site charge. This gives 0.0518 µC/cm² without carbon dioxide and 0.0508 µC/cm² with it, a loss of 2.04 %.

Once $K_w$ is negligible, the loss scales as $h_{\rm air}/h_*\propto p^{1/2}$. Indoor air at 1000 ppm would raise it to about 3 %. Equation (3) gives $h_*=\sigma_*^2/B=B^{-1/3}(eGK)^{2/3}$, so the loss varies as $(GK)^{-2/3}$ while the charge itself varies as $(GK)^{1/3}$. Raising the silanol pK by one unit should divide the charge by $10^{1/3}=2.2$ and multiply the loss by $10^{2/3}=4.6$. Integration gives:

| Silanol pK | Charge without CO₂ (µC/cm²) | Loss in air |
|---|---:|---:|
| 6.5 | 0.112 | 0.4 % |
| 7.5 | 0.052 | 2.0 % |
| 8.5 | 0.024 | 8.9 % |

The expansion fails when $h$ approaches $h_*$, near pH 4.1 for the chosen surface. In the opposite limit, $h\gg h_*$, the potential is small and $h_s\simeq h$. Equation (2) then gives $\sigma\simeq eGK/h$, so the charge falls in proportion to $1/h$. To see that the potential is indeed small, expand (1) to obtain $\sigma\simeq\sqrt{Bh}\,|y_0|$. With $eGK=\sigma_*h_*=\sqrt B\,h_*^{3/2}$, this gives $|y_0|\simeq(h_*/h)^{3/2}\ll1$. This limit describes water acidified by a strong acid without other salt. It cannot be carried far into acid, because the model has no positively charged sites.

### Potential and counterions

From $h_s=he^{-y_0}$ the surface potential is $\psi_0=-(kT/e)\ln(h_s/h)$. Its change on taking up carbon dioxide is

$$\Delta\psi_0=\frac{kT}{e}\left[\ln\frac{h_{\rm air}}{h_{\rm pure}}-\ln\frac{h_{s,\rm air}}{h_{s,\rm pure}}\right].$$

The first term is $25.69\ \text{mV}\times\ln25.3=83.0$ mV. The second takes away about 0.5 mV, because $h_s$ rises slightly from $7.82$ to $7.98\times10^{-5}$ mol/L. The result is 82.5 mV, from −171.2 to −88.7 mV.

The zeta potential is the potential at the plane where the liquid begins to slip. To see how it relates to $\psi_0$, define $b=2\varepsilon kT/(e\sigma)$, so that $y'(0)=2/b$. Here $b=69$ nm, and over the first nanometre the potential changes by about $2\times25.7/69=0.7$ mV. If the slip plane lies within a nanometre or so of the wall, the zeta potential therefore nearly equals $\psi_0$, and it roughly halves while the charge stays almost fixed. The low-potential relation $\sigma\simeq\varepsilon|\psi_0|/\lambda$ would mislead here. It would turn the two potentials into a rise of charge by $(88.7/171.2)\times5.03=2.6$ times.

The length $b$ also shows why the Debye length has so little influence. Where $|y|$ is large, $y'\simeq e^{-y/2}/\lambda$. Differentiation gives $y''=-\tfrac12y'^2$, hence

$$\frac{d}{dx}\left(\frac1{y'}\right)=\frac12,\qquad y'=\frac{2}{b+x}.$$

By Gauss's law, the countercharge beyond $x$ is proportional to $y'(x)$. The fraction remaining is $b/(b+x)$, so half lies within $b$. Integration of the full equation gives half-distances of 68 nm without carbon dioxide and 62 nm with it. The approximation neglects $e^{y}$ compared with one. At the wall this is $h/h_s$, which is 0.001 in the first water and 0.03 in the second, and it grows outwards. The fivefold contraction of $\lambda$ thus mainly affects the dilute outer part of the layer.

### When other cations are present

Add a neutral monovalent salt whose cations do not bind to the surface. Let $C_+$ be the total bulk cation concentration, protons included. Equation (1) keeps its form with $C_+$ in place of $h$, and with $C_+e^{|y_0|}=(C_+/h)h_s$ in place of $h_s$. For a strongly negative potential, $\sigma^2\simeq B(C_+/h)h_s$. Combining this with $\sigma\simeq eGK/h_s$ gives

$$\sigma^3\simeq B\,eGK\,\frac{C_+}{h}. \tag{5}$$

When protons are the only cations, $C_+/h=1$ and (3) returns. When salt fixes $C_+$, the charge varies as $h^{-1/3}$. For 1 mM salt in both waters, the same uptake of carbon dioxide should multiply the charge by $25.3^{-1/3}=0.34$, a loss of 66 %. Integration gives a fall from 1.09 to 0.33 µC/cm², a loss of 70 %. The difference arises mainly in the acidified water. There $h_s\simeq eGK/\sigma\simeq1.2\times10^{-5}$ mol/L, so the neglected ratio $h/h_s$ is about 0.2.

Traces matter too. One part per billion of sodium by mass, present as a neutral salt, is $4.35\times10^{-8}$ mol/L. In $\mathrm{CO_2}$-free water it raises the charge by $(1+0.435)^{1/3}-1=12.8\ \%$. In air-equilibrated water the protons outnumber the sodium, and the gain is 0.6 %. With this sodium content held fixed, taking up carbon dioxide lowers the charge by $1-0.980\times1.006/1.128\approx13\ \%$ instead of 2 %.

### A real rinse

The starting resistivity of 18.2 MΩ cm is that of good ultrapure water, and a pH near 5.6 is the usual order for such water left open to air. The absolute silica charge is less certain. The silanol pK depends on the surface and on the model used to extract it, and one unit either way changes the charge about twofold. The site density matters too: 4.6 sites per nm², the usual figure for fully hydroxylated silica, gives 0.043 µC/cm² and a loss of 2.9 %. If 19 % of those sites have pK 4.5 and the rest pK 8.5, as in a common two-site description, the charge is 0.25 µC/cm², the loss 0.1 % and the potential goes from −251 to −168 mV. The shift of about 83 mV is common to these cases; the absolute potentials, and hence the halving, are not. Real wafers can also break the assumption of a neutral interior, since rinsing with highly resistive water can charge them. Suppose the interior has a small extra negative charge $s$ per area of face. The diffuse layer then balances $\sigma+s$, and (3) becomes $\sigma(\sigma+s)^2=\sigma_*^3$. To first order, $\sigma=\sigma_*-\tfrac23s$. An interior charge one-tenth as large as $\sigma_*$ lowers the site charge by about 7 %, more than the carbon dioxide does.

Equilibrium also takes time. For a still film of thickness $L=0.1$ mm, open to air on one side, the diffusion time $L^2/D$ is 5.3 s with $D=1.9\times10^{-9}$ m²/s. A numerical solution of the diffusion equation shows the film 93 % filled by then. Dissolved gas must also hydrate. With its concentration held fixed and a rough rate constant $k=0.04$ s⁻¹, protons form at the rate $k[\mathrm{CO_2}]$. They recombine with bicarbonate at a rate proportional to $h^2$, so

$$\frac{dh}{dt}=k[\mathrm{CO_2}]\left(1-\frac{h^2}{h_{\rm air}^2}\right).$$

The time scale is $h_{\rm air}/(k[\mathrm{CO_2}])=4.4$ s, after which $h$ has reached 78 % of its final value. With diffusion and hydration acting together, the proton concentration at the wafer face under such a film reaches about 93 % of its final value in 10 s and 99 % in about 15 s. A deep still bath needs far longer, because diffusion time grows as $L^2$. Partial equilibration gives an intermediate $h$ and, by (4), a loss below 2 % for the chosen surface.

Other omissions are small for the salt-free water. A Stern layer of 2.9 F/m² lowers the charge by 0.23 %. In 1 mM salt, where the charge is larger, it would lower it by about 5 % before the uptake of carbon dioxide and 2 % after it. Activity corrections are about 0.2 % in the air-equilibrated bulk and 1 % at the wall. The surface charges are on average 18 nm apart, well above the Bjerrum length of 0.7 nm, at which two elementary charges interact with energy $kT$, and well below $b$. This supports the mean-field treatment with a smeared charge, although correlations between the discrete charges may still shift the absolute charge by a few per cent, almost equally in both waters. At 20 °C the equilibrated pH would be 5.58. The treatment does require water much thicker than the diffuse layer, so it does not cover the last stage of drying, when the film thins to a micrometre or less. The main values are in the numerical output.

## Calculated quantities

```
temperature 298.15 K, relative permittivity 78.4
Kw 1.0e-14 (mol/L)^2, pK1 6.35, pK2 10.33
Henry constant 0.034 mol/(L atm), CO2 420 ppm
silanol pK 7.5, sites 8.0 per nm2
ion conductivities H, OH, HCO3: 350.0, 198.6, 44.5 S cm2/mol
thermal voltage 25.69 mV
B 3.442e-03 (C/m2)^2 per (mol/L)
full site charge 128.2 uC/cm2
dissolved CO2 1.428e-05 mol/L
carbonate in air-equilibrated water 4.7e-11 mol/L
CO2-free: pH 7.00, h 1.000e-07 mol/L
CO2-free: ionic strength 1.000e-07 mol/L, Debye length 961 nm
CO2-free: decay length from integration 961 nm
CO2-free: resistivity 18.23 Mohm cm
CO2-free: negative charge 0.0518 uC/cm2
CO2-free: surface potential -171.2 mV
CO2-free: surface proton concentration 7.82e-05 mol/L
CO2-free: half the countercharge within 68.4 nm
with air: pH 5.60, h 2.528e-06 mol/L
with air: ionic strength 2.528e-06 mol/L, Debye length 191 nm
with air: decay length from integration 191 nm
with air: resistivity 1.00 Mohm cm
with air: negative charge 0.0508 uC/cm2
with air: surface potential -88.7 mV
with air: surface proton concentration 7.98e-05 mol/L
with air: half the countercharge within 61.5 nm
ionic strength ratio 25.3, Debye length ratio 5.03
cube-root law: charge 0.0519 uC/cm2, h_star 7.82e-05 mol/L
charge loss: integrated 2.04 %, formula 2.07 %
potential shift: integrated 82.5 mV, formula 83.0 mV
length b 68.8 nm
dissociated fraction, CO2-free 0.0404 %
1 mM salt: charge 1.094 -> 0.327 uC/cm2, loss 70.1 %
1 mM salt, CO2-free: cube-root law 1.117 uC/cm2
1 ppb sodium 4.35e-08 mol/L
its charge gain: CO2-free 12.8 % (law 12.8 %), with air 0.56 %
pK 6.5: CO2-free charge 0.1117 uC/cm2, loss 0.44 %
pK 8.5: CO2-free charge 0.0240 uC/cm2, loss 8.94 %
Stern layer 2.9 F/m2: charge change -0.23 %
activity correction: bulk 0.19 %, wall 1.04 %
surface field 0.0075 MV/cm
charge spacing 17.6 nm, Bjerrum length 0.71 nm
pH at 1000 ppm CO2 5.41, at 20 C 5.58
film 0.1 mm, D 1.9e-09 m2/s: time 5.3 s, filled 93 %
hydration rate 0.04 1/s: time 4.4 s, reached 78 %
```
